# Separating stress exponent and activation energy in dislocation velocity fits: a program that tests the result

```python
"""
Result under test: for ln v = c + m*L - E*beta + noise, with L = ln(stress/ref)
and beta = 1/(kT), the singular values of the centred design matrix, scaled by
the wanted accuracies of m and E and by the noise, tell whether stress exponent
m and activation energy E can be separated. If q is a standard error divided by
the wanted accuracy, 1/(sqrt(2)*s_min) <= max(q) <= 1/s_min.
Units: GPa, nm, eV, K, um/s. Velocities are synthetic; film data are rough.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)
k_ev = sc.k / sc.e
gpa_nm3_to_ev = 1e9 * 1e-27 / sc.e

# Rough film parameters and geometry of a 60-degree dislocation
mu, nu, burgers, misfit, core = 60.0, 0.22, 0.384, 0.0084, 4.0
kink_height = burgers * np.sqrt(3) / 2
b_hat = np.array([1, 0, -1]) / np.sqrt(2)
plane = np.array([1, 1, 1]) / np.sqrt(3)
line = np.array([1, -1, 0]) / np.sqrt(2)
across = np.array([1, 1, 0]) / np.sqrt(2)
cos_lam, cos_theta = abs(b_hat @ across), abs(b_hat @ line)
cos_phi = np.sqrt(1 - plane[2]**2)
film_stress = 2 * mu * (1 + nu) / (1 - nu) * misfit


def line_energy(h, alpha=core):
    return (mu * burgers**2 * (1 - nu * cos_theta**2)
            / (4 * np.pi * (1 - nu)) * np.log(alpha * h / burgers))


def excess_stress(h, alpha=core):
    drag = (mu * burgers * cos_phi * (1 - nu * cos_theta**2)
            * np.log(alpha * h / burgers) / (4 * np.pi * (1 - nu) * h))
    return film_stress * cos_lam * cos_phi - drag


# Applied part against the stress tensor; total against an energy balance
tensor = np.diag([film_stress, film_stress, 0.0])
assert np.isclose(abs(b_hat @ tensor @ plane),
                  film_stress * cos_lam * cos_phi, rtol=1e-12)


def film_energy(ex, ey, h):
    return h * mu / (1 - nu) * (ex**2 + ey**2 + 2 * nu * ex * ey)


for h in (20.0, 60.0, 150.0):
    d = 1e-6
    release = (film_energy(misfit + d, misfit, h)
               - film_energy(misfit - d, misfit, h)) / (2 * d)
    net = release * burgers * cos_lam - line_energy(h)
    assert np.isclose(net / (burgers * h / cos_phi), excess_stress(h),
                      rtol=1e-7)
h_crit = brentq(excess_stress, 5.0, 20.0)

# Velocity law, noise and wanted accuracies
m_true, e_true, v_ref, tau_ref, t_ref = 1.0, 2.0, 1.0, 0.4, 850.0
noise, tol_m, tol_e = 0.25, 0.25, 0.10
tol = np.array([tol_m, tol_e])


def inverse_kt(temp):
    return 1 / (k_ev * np.asarray(temp, dtype=float))


def ln_velocity(L, beta, m=m_true, energy=e_true):
    return np.log(v_ref) + m * L - energy * (beta - inverse_kt(t_ref))


def regressors(runs):
    h, temp = np.array(runs, dtype=float).T
    return np.log(excess_stress(h) / tau_ref), inverse_kt(temp)


def design(L, beta):
    return np.column_stack([np.ones_like(L), L, -beta])


def diagnose(L, beta):
    A = np.column_stack([tol_m * (L - L.mean()),
                         -tol_e * (beta - beta.mean())]) / noise
    s, vt = np.linalg.svd(A, full_matrices=False)[1:]
    q2 = np.zeros(2)
    for value, vector in zip(s, vt):
        if value > 1e-12 * s[0]:
            q2 += (vector / value)**2
        else:
            q2[np.abs(vector) > 1e-8] = np.inf
    q, norms = np.sqrt(q2), np.linalg.norm(A, axis=0)
    if np.all(q <= 1):
        verdict = "separated"
    elif np.any(norms < 1):
        verdict = "range too small"
    else:
        verdict = "confounded"
    return dict(s=s, vt=vt, q=q, norms=norms, verdict=verdict)


films = [20.0, 30.0, 60.0, 150.0]
temps = [775.0, 825.0, 875.0, 925.0]
cells = [(h, t) for h in films for t in temps]
sets = {"crossed": cells,
        "paired": [p for p in zip(films, temps[::-1]) for _ in range(4)],
        "narrow": [(h, t) for h in films[2:] for t in temps
                   for _ in range(2)]}
data = {name: regressors(runs) for name, runs in sets.items()}
diag = {name: diagnose(*x) for name, x in data.items()}
assert [diag[n]["verdict"] for n in sets] == [
    "separated", "confounded", "range too small"]

# Closed forms for two columns against the decomposition
for name, (L, beta) in data.items():
    r = np.corrcoef(L, beta)[0, 1]
    a, b = diag[name]["norms"]
    root = np.sqrt((a*a - b*b)**2 + 4 * a*a * b*b * r*r)
    closed = np.sqrt([(a*a + b*b + root) / 2, (a*a + b*b - root) / 2])
    assert np.allclose(closed, diag[name]["s"], rtol=1e-9)
    assert np.allclose(1 / (diag[name]["norms"] * np.sqrt(1 - r*r)),
                       diag[name]["q"], rtol=1e-9)
    diag[name]["r"] = r

# Bounds, with standard errors taken from the full three-column covariance
for _ in range(300):
    beta = rng.uniform(12, 16, 9)
    L = rng.normal() * (beta - 14) + rng.uniform(0.01, 1) * rng.normal(size=9)
    X = design(L, beta)
    se = noise * np.sqrt(np.diag(np.linalg.inv(X.T @ X)))[1:]
    worst, smin = max(se / tol), diagnose(L, beta)["s"][-1]
    assert 1 / (np.sqrt(2) * smin) <= worst * (1 + 1e-7)
    assert worst <= (1 + 1e-7) / smin

# Repeated synthetic experiments
trials, mc = 20000, {}
for name in ("crossed", "paired"):
    L, beta = data[name]
    X = design(L, beta)
    Y = ln_velocity(L, beta)[:, None] + noise * rng.normal(
        size=(len(L), trials))
    coef = np.linalg.lstsq(X, Y, rcond=None)[0]
    scatter = coef[1:].std(axis=1)
    assert np.allclose(scatter, diag[name]["q"] * tol, rtol=0.03)
    assert abs(np.corrcoef(coef[1:])[0, 1] - diag[name]["r"]) < 0.03
    variance = np.mean(np.sum((Y - X @ coef)**2, axis=0) / (len(L) - 3))
    assert abs(variance / noise**2 - 1) < 0.02
    error = np.abs(coef[1:] - np.array([[m_true], [e_true]]))
    success = np.mean(np.all(error <= tol[:, None], axis=0))
    mc[name] = (scatter, np.sqrt(variance), success)

# One sample experiment per set, with the same noise
sample_noise = noise * rng.normal(size=16)
sample = {}
for name in ("crossed", "paired"):
    L, beta = data[name]
    X, y = design(L, beta), ln_velocity(L, beta) + sample_noise
    coef = np.linalg.lstsq(X, y, rcond=None)[0]
    resid = np.sqrt(np.sum((y - X @ coef)**2) / (len(y) - 3))
    se = resid * np.sqrt(np.diag(np.linalg.inv(X.T @ X)))
    sample[name] = (coef, se, resid)

# Arrhenius slope alone, and the nearly invisible parameter change
L, beta = data["paired"]
slope_b = np.polyfit(beta, L, 1)[0]
slope_y = np.polyfit(beta, ln_velocity(L, beta) + sample_noise, 1)[0]
coef = sample["paired"][0]
assert np.isclose(slope_y, -coef[2] + coef[1] * slope_b, atol=1e-8)
apparent = -np.polyfit(beta, ln_velocity(L, beta), 1)[0]
change = (ln_velocity(L, beta, m_true + 1, e_true + slope_b)
          - ln_velocity(L, beta))
hidden = change.std()
assert np.isclose(hidden, L.std() * np.sqrt(1 - diag["paired"]["r"]**2),
                  rtol=1e-8)
exact_L = 0.3 + 0.5 * (beta - 14)
exact = diagnose(exact_L, beta)
assert exact["verdict"] == "confounded" and np.all(np.isinf(exact["q"]))
same = (ln_velocity(exact_L, beta, 2.0, 2.5)
        - ln_velocity(exact_L, beta, 1.0, 2.0))
assert same.std() < 1e-12

# Raw condition numbers change with the unit: crossed in 1/K exceeds paired in
# 1/eV, but in the same unit the paired set is the worse conditioned one
Lc, bc = data["crossed"]
cond_crossed_k = np.linalg.cond(design(Lc, bc * k_ev))
cond_crossed_ev = np.linalg.cond(design(Lc, bc))
cond_paired_ev = np.linalg.cond(design(L, beta))
assert cond_crossed_k > cond_paired_ev > cond_crossed_ev

# Greedy extra runs, rank-one variance update, and plain repetition
runs, added = list(sets["paired"]), []
while diagnose(*regressors(runs))["verdict"] != "separated":
    best = min(cells, key=lambda c: max(diagnose(*regressors(runs + [c]))["q"]))
    X = design(*regressors(runs))
    C = noise**2 * np.linalg.inv(X.T @ X)
    x = design(*regressors([best]))[0]
    updated = np.diag(C) - (C @ x)**2 / (noise**2 + x @ C @ x)
    runs.append(best)
    added.append(best)
    direct = (diagnose(*regressors(runs))["q"] * tol)**2
    assert np.allclose(updated[1:], direct, rtol=1e-6)
    assert len(added) < 12
cured = diagnose(*regressors(runs))
copies = 1
while diagnose(np.tile(L, copies), np.tile(beta, copies))["verdict"] != "separated":
    copies += 1
    assert copies < 100
assert len(added) < 16 * (copies - 1)

# Kink-pair saddle of an undissociated dislocation: formula against numerical
# maximization. For separate partials the lowering is smaller
attraction = mu * burgers**2 * kink_height**2 / (8 * np.pi)


def barrier_lowering(tau):
    return 2 * np.sqrt(attraction * tau * burgers * kink_height) * gpa_nm3_to_ev


for tau in excess_stress(np.array(films)):
    saddle = minimize_scalar(
        lambda x: attraction / x + tau * burgers * kink_height * x,
        bounds=(0.05, 20), method="bounded", options={"xatol": 1e-9})
    assert np.isclose(saddle.fun * gpa_nm3_to_ev, barrier_lowering(tau),
                      rtol=1e-7)
kink_sep = np.sqrt(attraction / (excess_stress(np.array(films))
                                 * burgers * kink_height))

# Parameter shifts caused by terms that the fitted model omits
delta_t, other_core = 10.0, 2.0


def omitted_terms(name):
    h, temp = np.array(sets[name]).T
    b = inverse_kt(temp)
    tau = excess_stress(h)
    return {"1/kT prefactor": np.log(b),
            "speed ~ thread length": np.log(h),
            "kink-pair lowering": barrier_lowering(tau) * b,
            "core factor 2, not 4": m_true * np.log(
                excess_stress(h, other_core) / tau),
            "true T 10 K higher": -e_true * (inverse_kt(temp + delta_t) - b)}


bias = {name: {key: (np.linalg.pinv(design(*data[name])) @ g)[1:]
               for key, g in omitted_terms(name).items()}
        for name in ("crossed", "paired")}
mean_kt = 1 / bc.mean()
assert np.isclose(bias["crossed"]["1/kT prefactor"][1], -mean_kt, rtol=0.05)
assert np.isclose(bias["crossed"]["true T 10 K higher"][1],
                  -2 * e_true * delta_t * k_ev / mean_kt, rtol=0.05)
largest = max(bias["crossed"],
              key=lambda key: max(np.abs(bias["crossed"][key]) / tol))

print(f"Shear modulus {mu:.0f} GPa, Poisson ratio {nu:.2f}, misfit {misfit:.4f}")
print(f"Burgers vector {burgers:.3f} nm, kink height {kink_height:.3f} nm, core factor {core:.0f}")
print(f"Film stress {film_stress:.3f} GPa, resolved {film_stress*cos_lam*cos_phi:.3f} GPa")
print(f"Critical thickness {h_crit:.2f} nm")
for h in films:
    print(f"Thickness {h:.0f} nm: excess stress {excess_stress(h):.4f} GPa")
for t in temps:
    print(f"Temperature {t:.0f} K: 1/kT = {inverse_kt(t):.3f} 1/eV")
print(f"Chosen m {m_true:.1f}, E {e_true:.1f} eV; v {v_ref:.1f} um/s at {tau_ref:.1f} GPa, {t_ref:.0f} K")
print(f"Noise in ln v {noise:.2f}; wanted accuracy m {tol_m:.2f}, E {tol_e:.2f} eV")
for name in sets:
    d = diag[name]
    print(f"{name}: runs {len(sets[name])}, r {d['r']:.4f}, norms m {d['norms'][0]:.3f}, E {d['norms'][1]:.3f}")
    print(f"  s_max {d['s'][0]:.3f}, s_min {d['s'][1]:.3f}, q_m {d['q'][0]:.3f}, q_E {d['q'][1]:.3f}: {d['verdict']}")
    print(f"  standard errors: m {d['q'][0]*tol_m:.3f}, E {d['q'][1]*tol_e:.3f} eV")
for name in mc:
    v = np.exp(ln_velocity(*data[name]))
    sd, resid, success = mc[name]
    print(f"{name}: velocities {v.min():.4f} to {v.max():.3f} um/s, ratio {v.max()/v.min():.1f}")
    print(f"  {trials} trials: scatter m {sd[0]:.3f}, E {sd[1]:.3f} eV; residual {resid:.3f}; both within accuracy {100*success:.1f} %")
    c, se, res = sample[name]
    print(f"  sample fit: m {c[1]:.3f} +- {se[1]:.3f}, E {c[2]:.3f} +- {se[2]:.3f} eV, residual {res:.3f}")
weak = diag["paired"]["vt"][1] * tol
print(f"Paired: slope b of L on 1/kT {slope_b:.4f} eV; weak direction dE/dm {weak[1]/weak[0]:.4f} eV")
print(f"Paired: noise-free Arrhenius slope alone gives {apparent:.3f} eV")
print(f"Paired: m+1 and E+b change ln v by only {hidden:.3f} rms after intercept shift")
print(f"Raw condition number: crossed {cond_crossed_k:.0f} (1/T in 1/K), {cond_crossed_ev:.0f} (1/kT in 1/eV)")
print(f"Raw condition number: paired {cond_paired_ev:.0f} (1/kT in 1/eV)")
print("Extra runs that cure paired set: " + "; ".join(f"{h:.0f} nm at {t:.0f} K" for h, t in added))
print(f"Cured: s_min {cured['s'][1]:.3f}, errors m {cured['q'][0]*tol_m:.3f}, E {cured['q'][1]*tol_e:.3f} eV")
print(f"Plain repetition needs {copies} copies, {16*copies} runs in all")
print(f"Kink-pair lowering, undissociated dislocation: {barrier_lowering(excess_stress(films[0])):.3f} to {barrier_lowering(excess_stress(films[-1])):.3f} eV")
print(f"Kink separation at saddle {kink_sep.min():.2f} to {kink_sep.max():.2f} nm")
print("Shifts of fitted m and E (eV) by omitted effects:")
for key in bias["crossed"]:
    a, b = bias["crossed"][key], bias["paired"][key]
    print(f"  {key}: crossed {a[0]:+.3f}, {a[1]:+.3f}; paired {b[0]:+.3f}, {b[1]:+.3f}")
print(f"Largest relative to wanted accuracy, crossed set, undissociated dislocation: {largest}")
print("PASS")
```

It prints:

```
Shear modulus 60 GPa, Poisson ratio 0.22, misfit 0.0084
Burgers vector 0.384 nm, kink height 0.333 nm, core factor 4
Film stress 1.577 GPa, resolved 0.644 GPa
Critical thickness 14.05 nm
Thickness 20 nm: excess stress 0.1595 GPa
Thickness 30 nm: excess stress 0.2964 GPa
Thickness 60 nm: excess stress 0.4490 GPa
Thickness 150 nm: excess stress 0.5547 GPa
Temperature 775 K: 1/kT = 14.974 1/eV
Temperature 825 K: 1/kT = 14.066 1/eV
Temperature 875 K: 1/kT = 13.262 1/eV
Temperature 925 K: 1/kT = 12.545 1/eV
Chosen m 1.0, E 2.0 eV; v 1.0 um/s at 0.4 GPa, 850 K
Noise in ln v 0.25; wanted accuracy m 0.25, E 0.10 eV
crossed: runs 16, r 0.0000, norms m 1.903, E 1.449
  s_max 1.903, s_min 1.449, q_m 0.526, q_E 0.690: separated
  standard errors: m 0.131, E 0.069 eV
paired: runs 16, r 0.9641, norms m 1.903, E 1.449
  s_max 2.372, s_min 0.309, q_m 1.978, q_E 2.598: confounded
  standard errors: m 0.494, E 0.260 eV
narrow: runs 16, r 0.0000, norms m 0.423, E 1.449
  s_max 1.449, s_min 0.423, q_m 2.366, q_E 0.690: range too small
  standard errors: m 0.591, E 0.069 eV
crossed: velocities 0.0284 to 12.691 um/s, ratio 447.2
  20000 trials: scatter m 0.131, E 0.069 eV; residual 0.250; both within accuracy 80.6 %
  sample fit: m 0.967 +- 0.159, E 1.870 +- 0.084 eV, residual 0.303
paired: velocities 0.0987 to 3.648 um/s, ratio 37.0
  20000 trials: scatter m 0.498, E 0.261 eV; residual 0.250; both within accuracy 25.7 %
  sample fit: m 1.473 +- 0.636, E 2.276 +- 0.334 eV, residual 0.322
Paired: slope b of L on 1/kT 0.5064 eV; weak direction dE/dm 0.5305 eV
Paired: noise-free Arrhenius slope alone gives 1.494 eV
Paired: m+1 and E+b change ln v by only 0.126 rms after intercept shift
Raw condition number: crossed 13120 (1/T in 1/K), 210 (1/kT in 1/eV)
Raw condition number: paired 815 (1/kT in 1/eV)
Extra runs that cure paired set: 20 nm at 775 K
Cured: s_min 0.866, errors m 0.185, E 0.098 eV
Plain repetition needs 7 copies, 112 runs in all
Kink-pair lowering, undissociated dislocation: 0.351 to 0.656 eV
Kink separation at saddle 0.74 to 1.38 nm
Shifts of fitted m and E (eV) by omitted effects:
  1/kT prefactor: crossed -0.000, -0.073; paired +0.014, -0.066
  speed ~ thread length: crossed +1.489, -0.000; paired -0.695, -1.190
  kink-pair lowering: crossed +3.315, -0.519; paired +1.689, -1.378
  core factor 2, not 4: crossed -0.258, -0.000; paired -0.383, -0.068
  true T 10 K higher: crossed +0.000, -0.047; paired -0.009, -0.051
Largest relative to wanted accuracy, crossed set, undissociated dislocation: kink-pair lowering
PASS
```
